# Quartic polarization anisotropy and the cube-diagonal distortion of a cubic telluride: a program that tests the result

```python
"""
Result under test: for F = a P^2/2 + u P^4/4 + v (Px^4+Py^4+Pz^4)/4, a < 0,
a positive v selects cube-diagonal minima and a negative v cube-edge minima.
P: polarization; a, u, v: Landau coefficients; w: coefficient of Px^2 Py^2 Pz^2.
C: elastic constants; Q: electrostriction (engineering shear strain).
Chain model: on-site energies -D and +D, alternating hoppings t(1+x), t(1-x).
The example uses round model inputs in the rough regime of GeTe near 300 K.
"""
import numpy as np
from scipy.constants import e, k as k_boltzmann, epsilon_0
from scipy.optimize import minimize, minimize_scalar, brentq

rng = np.random.default_rng(4)
EDGE = np.array([1.0, 0.0, 0.0])
FACE = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
DIAGONAL = np.ones(3) / np.sqrt(3)


def landau(p, a, u, v, w=0.0):
    s = np.dot(p, p)
    return a*s/2 + u*s**2/4 + v*np.sum(p**4)/4 + w*np.prod(p**2)


def global_minimum(a, u, v, w=0.0):
    runs = [minimize(landau, rng.normal(size=3), args=(a, u, v, w),
                     method="BFGS") for _ in range(16)]
    best = min(runs, key=lambda run: run.fun)
    direction = np.sort(np.abs(best.x))[::-1] / np.linalg.norm(best.x)
    return best.fun, direction, np.linalg.norm(best.x)


# Direction, amplitude and depth for both signs of anisotropy.
for u_test, v_test, expected in [(1.0, 0.6, DIAGONAL), (-0.2, 1.0, DIAGONAL),
                                 (1.0, -0.5, EDGE), (0.4, -0.2, EDGE)]:
    energy, direction, amplitude = global_minimum(-1.0, u_test, v_test)
    stiffness = u_test + v_test*np.sum(expected**4)
    assert np.allclose(direction, expected, atol=2e-3)
    assert abs(energy + 1/(4*stiffness)) < 1e-6
    assert abs(amplitude - 1/np.sqrt(stiffness)) < 2e-3

# Example inputs.
cell_edge = 0.60e-9
volume = cell_edge**3 / 4
polarization = 0.60
depth = 20.0
depth_ratio = 2.0
temperature = 300.0
to_mev = volume / e * 1000

# Work with P divided by its diagonal equilibrium value; energy in meV.
a = -4*depth
b_diagonal = 4*depth
b_edge = depth_ratio*b_diagonal
v = 1.5*(b_edge - b_diagonal)
u = b_diagonal - v/3
energy, direction, amplitude = global_minimum(a, u, v)
assert np.allclose(direction, DIAGONAL, atol=2e-3)
assert abs(energy + depth) < 1e-5 and abs(amplitude - 1) < 1e-3


def best_along(n, w=0.0):
    return minimize_scalar(lambda p: landau(p*n, a, u, v, w),
                           bounds=(0.01, 2.5), method="bounded",
                           options={"xatol": 1e-10})


def hessian(point, h=1e-3):
    matrix = np.zeros((3, 3))
    step = np.eye(3)*h
    for i in range(3):
        for j in range(3):
            matrix[i, j] = sum(si*sj*landau(point + si*step[i] + sj*step[j],
                                           a, u, v)
                               for si in (-1, 1) for sj in (-1, 1))/(4*h*h)
    return matrix


wells = {}
for name, n, negative in [("edge", EDGE, 2), ("face", FACE, 1),
                          ("diagonal", DIAGONAL, 0)]:
    result = best_along(n)
    wells[name] = result.fun
    curvatures = np.linalg.eigvalsh(hessian(result.x*n))
    assert np.sum(curvatures < -1e-2) == negative
barrier = wells["face"] - wells["diagonal"]

# SI coefficients and elimination of homogeneous strain.
a_si = a/to_mev/polarization**2
u_si = u/to_mev/polarization**4
v_si = v/to_mev/polarization**4
c11, c12, c44 = 110e9, 10e9, 25e9
q11, q12, q44 = 0.04, -0.01, 0.25
edge_part = -2*(c11-c12)*(q11-q12)**2
shear_part = c44*q44**2
v_clamped = v_si - edge_part - shear_part
bulk = (c11+2*c12)/3
u_shift = -2*bulk*(q11+2*q12)**2 - edge_part/3 - shear_part
u_clamped = u_si - u_shift
elastic = np.diag([c11]*3 + [c44]*3)
elastic[:3, :3] += c12*(np.ones((3, 3))-np.eye(3))
electrostriction = np.diag([q11]*3 + [q44]*3)
electrostriction[:3, :3] += q12*(np.ones((3, 3))-np.eye(3))
for _ in range(8):
    p = rng.normal(size=3)*0.4
    products = np.array([p[0]**2, p[1]**2, p[2]**2,
                         p[1]*p[2], p[0]*p[2], p[0]*p[1]])
    force = elastic @ electrostriction @ products
    strain = np.linalg.solve(elastic, force)
    relaxed = (landau(p, a_si, u_clamped, v_clamped)
               + strain @ elastic @ strain/2 - strain @ force)
    assert np.isclose(relaxed, landau(p, a_si, u_si, v_si),
                      rtol=1e-9, atol=1e-2)
shear = q44*polarization**2/3
angle = 90 - np.degrees(np.arcsin(shear))
q_reversal = np.sqrt((v_clamped+shear_part)/(2*(c11-c12)))

# Sextic coefficient at which face and cube diagonals have equal energy.
w_critical = brentq(lambda w: best_along(DIAGONAL, w).fun-wells["face"],
                    0, 100*depth)
for factor, expected in [(0.95, DIAGONAL), (1.05, FACE)]:
    _, direction, _ = global_minimum(a, u, v, factor*w_critical)
    assert np.allclose(direction, expected, atol=5e-3)
sextic_energy = w_critical/27

# p-bond chain: finite ring against the expansion of its band energy.
onsite, hopping = 1.0, 1.8


def ring_energy(x, cells=60):
    matrix = np.diag(np.tile([-onsite, onsite], cells))
    for site in range(2*cells):
        neighbour = (site+1) % (2*cells)
        value = hopping*(1+x if site % 2 == 0 else 1-x)
        matrix[site, neighbour] = matrix[neighbour, site] = value
    return 2*np.sum(np.linalg.eigvalsh(matrix)[:cells])/cells


wave = (np.arange(400)+0.5)*np.pi/400
band = np.sqrt(onsite**2+4*hopping**2*np.cos(wave)**2)
quartic_chain = np.mean(4*hopping**4*np.sin(wave)**4/band**3)
h = 0.01
e0, e1, e2 = [ring_energy(x) for x in (0, h, 2*h)]
quartic_ring = ((e2-e0)-4*(e1-e0))/(12*h**4)
# The finite step leaves a sixth-order contribution below two percent.
assert abs(quartic_ring/quartic_chain-1) < 0.02
shared = 3*ring_energy(0.3/np.sqrt(3))
for _ in range(20):
    n = rng.normal(size=3)
    n /= np.linalg.norm(n)
    assert sum(ring_energy(0.3*x) for x in n) >= shared-1e-9

# Three-dimensional p bonds with tilting, pi bonds and repulsion.
hop_power, repulsion_power = 2, 8
pi_ratio = -0.25
displacement = 0.10
bonds = np.vstack([np.eye(3), -np.eye(3)])


def band_energy(shift, length=1.0, pi=pi_ratio, points=32):
    line = (np.arange(points)+0.5)*2*np.pi/points
    grid = np.stack(np.meshgrid(line, line, line, indexing="ij"), -1)
    grid = grid.reshape(-1, 3)
    block = np.zeros((len(grid), 3, 3), dtype=complex)
    for bond in bonds:
        vector = length*bond + shift
        distance = np.linalg.norm(vector)
        projector = np.outer(vector, vector)/distance**2
        matrix = projector + pi*(np.eye(3)-projector)
        matrix = matrix*hopping*distance**(-hop_power)
        block += np.exp(1j*(grid @ bond))[:, None, None]*matrix
    full = np.zeros((len(grid), 6, 6), dtype=complex)
    full[:, :3, :3] = -onsite*np.eye(3)
    full[:, 3:, 3:] = onsite*np.eye(3)
    full[:, :3, 3:] = block
    full[:, 3:, :3] = np.conj(np.swapaxes(block, 1, 2))
    return 2*np.mean(np.sum(np.linalg.eigvalsh(full)[:, :3], axis=1))


zero = np.zeros(3)
assert abs(band_energy(zero, pi=0)-3*ring_energy(0)) < 1e-3
slope = (band_energy(zero, 1.01)-band_energy(zero, 0.99))/0.02
repulsion = slope/(6*repulsion_power)


def repulsive_energy(shift):
    return repulsion*np.sum(np.linalg.norm(bonds+shift, axis=1)
                            ** (-repulsion_power))


edge_shift, diagonal_shift = displacement*EDGE, displacement*DIAGONAL
electronic_gap = 1000*(band_energy(edge_shift)-band_energy(diagonal_shift))
coarse_gap = 1000*(band_energy(edge_shift, points=24)
                   - band_energy(diagonal_shift, points=24))
assert abs(electronic_gap-coarse_gap) < 1.0
repulsive_gap = 1000*(repulsive_energy(edge_shift)
                      - repulsive_energy(diagonal_shift))
total_gap = electronic_gap+repulsive_gap
assert total_gap > 0
x_total = hop_power*displacement
chain_gap = 1000*(ring_energy(x_total)+2*ring_energy(0)
                  - 3*ring_energy(x_total/np.sqrt(3)))
assert chain_gap > 0

# Neglected thermal and electrostatic effects.
thermal = k_boltzmann*temperature/e*1000
cells_needed = 40*thermal/barrier
coherent_size = (cells_needed*volume)**(1/3)*1e9
relative_permittivity = 35.0
depolarization = polarization**2/(2*epsilon_0*relative_permittivity)*to_mev
hole_density = 5e26
screening_layer = polarization/(e*hole_density)*1e9
offset = displacement*cell_edge/2
effective_charge = polarization*volume/(e*offset)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Input cubic cell edge", cell_edge*1e9, "nm")
show("Volume per formula unit", volume*1e27, "nm^3")
show("Input diagonal polarization", polarization*100, "uC/cm^2")
show("Polarization per axis", polarization*100/np.sqrt(3), "uC/cm^2")
show("Input diagonal/edge depth ratio", depth_ratio)
show("Landau a", a_si, "J m/C^2")
show("Landau u, stress-free", u_si, "J m^5/C^4")
show("Landau v, stress-free", v_si, "J m^5/C^4")
show("Edge stationary energy", wells["edge"], "meV/f.u.")
show("Face-diagonal saddle energy", wells["face"], "meV/f.u.")
show("Cube-diagonal minimum energy", wells["diagonal"], "meV/f.u.")
show("Barrier between diagonal wells", barrier, "meV/f.u.")
show("Input C11", c11/1e9, "GPa")
show("Input C12", c12/1e9, "GPa")
show("Input C44", c44/1e9, "GPa")
show("Input Q11", q11, "m^4/C^2")
show("Input Q12", q12, "m^4/C^2")
show("Input Q44", q44, "m^4/C^2")
show("Edge-strain contribution to v", edge_part, "J m^5/C^4")
show("Shear-strain contribution to v", shear_part, "J m^5/C^4")
show("Clamped v", v_clamped, "J m^5/C^4")
show("Clamped u", u_clamped, "J m^5/C^4")
show("Engineering shear strain", shear)
show("Rhombohedral angle", angle, "degrees")
show("Q11-Q12 that reverses v", q_reversal, "m^4/C^2")
show("Threshold sextic energy at input P", sextic_energy, "meV/f.u.")
show("Chain input on-site half splitting", onsite, "eV")
show("Chain input hopping", hopping, "eV")
show("Chain x^4 coefficient, formula", quartic_chain, "eV")
show("Chain x^4 coefficient, ring", quartic_ring, "eV")
show("Input hopping distance exponent", hop_power)
show("Input repulsion exponent", repulsion_power)
show("Input pi/sigma hopping ratio", pi_ratio)
show("Input displacement/bond length", displacement)
show("Off-centre displacement", offset*1e9, "nm")
show("Implied effective charge", effective_charge, "e")
show("Ideal-chain edge minus diagonal", chain_gap, "meV/f.u.")
show("3D electronic edge minus diagonal", electronic_gap, "meV/f.u.")
show("3D repulsive edge minus diagonal", repulsive_gap, "meV/f.u.")
show("3D total edge minus diagonal", total_gap, "meV/f.u.")
show("Input temperature", temperature, "K")
show("Thermal energy kT", thermal, "meV")
show("Formula units for 40 kT barrier", cells_needed)
show("Coherent cube side for 40 kT", coherent_size, "nm")
show("Input electronic permittivity", relative_permittivity)
show("Unscreened depolarization energy", depolarization, "meV/f.u.")
show("Input hole density", hole_density/1e6, "cm^-3")
show("Layer whose hole charge per area equals P", screening_layer, "nm")
print("success")
```

It prints:

```
Input cubic cell edge: 0.6 nm
Volume per formula unit: 0.054 nm^3
Input diagonal polarization: 60 uC/cm^2
Polarization per axis: 34.64 uC/cm^2
Input diagonal/edge depth ratio: 2
Landau a: -6.593e+08 J m/C^2
Landau u, stress-free: 9.157e+08 J m^5/C^4
Landau v, stress-free: 2.747e+09 J m^5/C^4
Edge stationary energy: -10 meV/f.u.
Face-diagonal saddle energy: -16 meV/f.u.
Cube-diagonal minimum energy: -20 meV/f.u.
Barrier between diagonal wells: 4 meV/f.u.
Input C11: 110 GPa
Input C12: 10 GPa
Input C44: 25 GPa
Input Q11: 0.04 m^4/C^2
Input Q12: -0.01 m^4/C^2
Input Q44: 0.25 m^4/C^2
Edge-strain contribution to v: -5e+08 J m^5/C^4
Shear-strain contribution to v: 1.562e+09 J m^5/C^4
Clamped v: 1.685e+09 J m^5/C^4
Clamped u: 2.346e+09 J m^5/C^4
Engineering shear strain: 0.03
Rhombohedral angle: 88.28 degrees
Q11-Q12 that reverses v: 0.1274 m^4/C^2
Threshold sextic energy at input P: 6.537 meV/f.u.
Chain input on-site half splitting: 1 eV
Chain input hopping: 1.8 eV
Chain x^4 coefficient, formula: 6.359 eV
Chain x^4 coefficient, ring: 6.344 eV
Input hopping distance exponent: 2
Input repulsion exponent: 8
Input pi/sigma hopping ratio: -0.25
Input displacement/bond length: 0.1
Off-centre displacement: 0.03 nm
Implied effective charge: 6.741 e
Ideal-chain edge minus diagonal: 5.465 meV/f.u.
3D electronic edge minus diagonal: -13.29 meV/f.u.
3D repulsive edge minus diagonal: 42.67 meV/f.u.
3D total edge minus diagonal: 29.38 meV/f.u.
Input temperature: 300 K
Thermal energy kT: 25.85 meV
Formula units for 40 kT barrier: 258.5
Coherent cube side for 40 kT: 2.408 nm
Input electronic permittivity: 35
Unscreened depolarization energy: 195.8 meV/f.u.
Input hole density: 5e+20 cm^-3
Layer whose hole charge per area equals P: 7.49 nm
success
```
